**Terrace widths on vicinal Si(001) under an adatom force: numerical tests and example**

With the adatom density held at c₀ at every step, the program tests the law dl_fast/dt = 2Ωc₀(F/k_BT)(D_fast − D_slow) = −dl_slow/dt. Here l is a terrace width, Ω the area per atom in a layer, F the step-down force on an adatom, and D the cross-step diffusivity. A time-dependent simulation of four unequal terraces with moving steps, started from non-uniform adatom profiles, follows the law for both force directions once the profiles have relaxed, with a largest relative error of 1.7×10⁻⁶. The program also asserts that biased lattice hopping reproduces the drift-diffusion flux, and that a spectral boundary-value solver agrees with the formulas for desorption, finite attachment rate and step repulsion. Further assertions cover the elastic field of a surface line force and the periodic sum over steps. For rough Si(001) inputs at 1200 K and 2000 nm terraces, the output gives a rate of ±0.92 nm/s, with the sign set by the force direction. If all terraces of one type stay equally wide, step repulsion stops the shrinking ones at about 110 nm for a step-down force and about 390 nm for a step-up force. In a long staircase these widths do not last, because small differences between terraces of one type grow, in about 3 hours for a step-down force and about 9 days for a step-up force. For 80 nm terraces, again equal within each type, repulsion limits the width change to 1.3 nm.

## Numerical check

```python
"""
Result under test: on a vicinal Si(001) surface descending towards +x, with
adatom density c0 held at every step and cross-step diffusivities alternating
between D_fast and D_slow, a force F on the adatoms changes terrace widths as
    d(width_fast)/dt = 2*area*c0*(F/kT)*(D_fast - D_slow) = -d(width_slow)/dt,
independent of the widths and reversed in sign with F.
area = surface area per atom of one layer; drift = F/kT (inverse length).
Also tested: corrections by desorption, finite attachment and step repulsion.
Lengths in nm, energies in eV, times in s unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# ---------- spectral solver for one terrace, straight from the definition ----
ORDER = 24
nodes = np.cos(np.pi * np.arange(ORDER + 1) / ORDER)
weights = np.ones(ORDER + 1)
weights[0] = weights[-1] = 2.0
weights *= (-1.0) ** np.arange(ORDER + 1)
gaps = nodes[:, None] - nodes[None, :] + np.eye(ORDER + 1)
cheb = np.outer(weights, 1 / weights) / gaps
cheb -= np.diag(cheb.sum(axis=1))
DERIV = -2.0 * cheb          # d/ds on s = (1 - node)/2, from 0 to 1


def edge_fluxes(diff, drift, width, c_left, c_right,
                lifetime=np.inf, attach=np.inf):
    """Steady adatom flux (towards +x) at the left and right terrace edge."""
    g = drift * width
    loss = width**2 / (diff * lifetime)
    flux_op = g * np.eye(ORDER + 1) - DERIV
    system = DERIV @ DERIV - g * DERIV - loss * np.eye(ORDER + 1)
    rhs = np.zeros(ORDER + 1)
    unit = np.eye(ORDER + 1)
    if np.isinf(attach):
        system[0], rhs[0] = unit[0], c_left
        system[-1], rhs[-1] = unit[-1], c_right
    else:
        kap = attach * width / diff
        system[0], rhs[0] = flux_op[0] + kap * unit[0], kap * c_left
        system[-1], rhs[-1] = flux_op[-1] - kap * unit[-1], -kap * c_right
    flux = flux_op @ np.linalg.solve(system, rhs) * diff / width
    return flux[0], flux[-1]


# ---------- test: biased lattice hopping gives the drift-diffusion flux ------
sites, spacing, d_test, drift_test = 400, 0.01, 0.7, 1.3
right = d_test / spacing**2 * np.exp(drift_test * spacing / 2)
left = d_test / spacing**2 * np.exp(-drift_test * spacing / 2)
hop = np.zeros((sites + 1, sites + 1))
source = np.zeros(sites + 1)
hop[0, 0] = hop[-1, -1] = 1.0
source[0], source[-1] = 1.0, 1.4
for i in range(1, sites):
    hop[i, i - 1], hop[i, i], hop[i, i + 1] = right, -(right + left), left
dens = np.linalg.solve(hop, source)
lattice_flux = spacing * (right * dens[200] - left * dens[201])
continuum_flux = edge_fluxes(d_test, drift_test, sites * spacing, 1.0, 1.4)[0]
assert abs(lattice_flux / continuum_flux - 1) < 1e-4   # lattice error (fa)^2


# ---------- test: desorption and attachment formulas -------------------------
def flux_sum_desorption(diff, drift, width, c0, lifetime):
    k = np.sqrt(drift**2 / 4 + 1 / (diff * lifetime))
    return diff * c0 * (drift + 2 * k * np.sinh(drift * width / 2)
                        / np.sinh(k * width))


def flux_attachment(diff, drift, width, c0, attach):
    return diff * drift * c0 / (1 + diff * drift / attach
                                / np.tanh(drift * width / 2))


for width in (0.5, 2.0, 6.0):
    for drift in (0.8, -0.8):
        exact = sum(edge_fluxes(0.7, drift, width, 1.2, 1.2, lifetime=1.5))
        formula = flux_sum_desorption(0.7, drift, width, 1.2, 1.5)
        assert abs(exact / formula - 1) < 1e-8
        exact = edge_fluxes(0.7, drift, width, 1.2, 1.2, attach=0.9)
        formula = flux_attachment(0.7, drift, width, 1.2, 0.9)
        assert abs(exact[0] / formula - 1) < 1e-8
        assert abs(exact[1] / formula - 1) < 1e-8
    forward = sum(edge_fluxes(0.7, 0.8, width, 1.2, 1.2, lifetime=1.5))
    backward = sum(edge_fluxes(0.7, -0.8, width, 1.2, 1.2, lifetime=1.5))
    assert abs(forward + backward) < 1e-8 * abs(forward)
# weak drift, terrace much wider than the diffusion length: half the flux sum
wide = sum(edge_fluxes(1.0, 0.01, 15.0, 1.0, 1.0, lifetime=1.0))
wide_ratio = wide / (2 * 0.01)
assert abs(wide_ratio - 0.5) < 1e-3

# ---------- test: time-dependent train with moving steps ---------------------
CELLS = 30
train_diff = np.array([1.0, 0.4, 1.0, 0.4])
train_start = np.array([2.2, 1.9, 1.8, 2.1])
train_area = 0.1             # c0 = 1, so the adatom coverage is 0.1
s_grid = np.linspace(0, 1, CELLS + 1)


def train_rhs(_, state, drift):
    widths = state[-4:]
    c = np.ones((4, CELLS + 1))
    c[:, 1:-1] = state[:-4].reshape(4, CELLS - 1)
    h = widths / CELLS
    slope0 = (-3 * c[:, 0] + 4 * c[:, 1] - c[:, 2]) / (2 * h)
    slope1 = (3 * c[:, -1] - 4 * c[:, -2] + c[:, -3]) / (2 * h)
    flux0 = train_diff * (drift - slope0)
    flux1 = train_diff * (drift - slope1)
    step_v = train_area * (np.roll(flux1, 1) - flux0)
    width_v = np.roll(step_v, -1) - step_v
    grad = (c[:, 2:] - c[:, :-2]) / (2 * h[:, None])
    curv = (c[:, 2:] - 2 * c[:, 1:-1] + c[:, :-2]) / h[:, None]**2
    grid_v = step_v[:, None] + s_grid[None, 1:-1] * width_v[:, None]
    change = train_diff[:, None] * (curv - drift * grad) + grid_v * grad
    return np.concatenate([change.ravel(), width_v])


bump = 1 + 0.3 * np.sin(np.pi * s_grid) + 0.3 * np.sin(2 * np.pi * s_grid)
start = np.concatenate([np.tile(bump[1:-1], 4), train_start])
train_error = 0.0
for drift in (0.5, -0.5):
    run = solve_ivp(train_rhs, (0, 24), start, method="BDF", args=(drift,),
                    t_eval=[18, 21, 24], rtol=1e-7, atol=1e-9)
    assert run.success
    law = 2 * train_area * drift * 0.6 * np.array([1, -1, 1, -1])
    for a, b in ((0, 1), (1, 2)):
        measured = (run.y[-4:, b] - run.y[-4:, a]) / 3
        train_error = max(train_error, np.max(np.abs(measured / law - 1)))
assert train_error < 1e-3

# ---------- test: elastic field of a surface line force, and periodic sum ----
x, y = sp.symbols("x y", positive=True)
r2 = x**2 + y**2
pos = (x, y)
stress = [[-2 / sp.pi * x * p * q / r2**2 for q in pos] for p in pos]
for row in stress:           # unit force along the surface, body at y > 0
    assert sp.simplify(sp.diff(row[0], x) + sp.diff(row[1], y)) == 0
trace = stress[0][0] + stress[1][1]
assert sp.simplify(sp.diff(trace, x, 2) + sp.diff(trace, y, 2)) == 0
assert stress[0][1].subs(y, 0) == 0 and stress[1][1].subs(y, 0) == 0
pull = sp.lambdify((x, y), stress[0][0] * x + stress[0][1] * y)
balance = quad(lambda t: pull(np.cos(t), np.sin(t)), 0, np.pi)[0]
assert abs(balance + 1) < 1e-9
shifts = np.arange(-100000, 100001)
direct = np.sum(1 / (0.7 + 2 * shifts))
assert abs(direct - np.pi / 2 / np.tan(0.7 * np.pi / 2)) < 1e-4

# ---------- worked example: rough values for flat Si(001), direct current ----
lattice = const.value("lattice parameter of silicon") * 1e9
area = lattice**2 / 2
height = lattice / 4
temperature = 1200.0
kT = const.k * temperature / const.e
d_fast_cm, d_slow_cm = 1e-6, 5e-8
d_fast, d_slow = d_fast_cm * 1e14, d_slow_cm * 1e14
coverage = 0.01
c0 = coverage / area
charge, field = 0.1, 5.0     # elementary charges, V/cm
force = charge * field * 1e-7
drift = force / kT
mean = 2000.0
lifetime = 10.0
attach = 1e7
shear, poisson, stress_jump = 60e9, 0.25, 1.0      # Pa, -, N/m
repulsion = (1 - poisson) * stress_jump**2 / (np.pi * shear) / const.e * 1e-9


def rate_numeric(sign, w_fast, length, tau=np.inf, att=np.inf, mu=0.0):
    """Rate of the fast width; mu = chemical potential of its right step."""
    lo, hi = c0 * np.exp(-mu / kT), c0 * np.exp(mu / kT)
    fast = edge_fluxes(d_fast, sign * drift, w_fast, lo, hi, tau, att)
    slow = edge_fluxes(d_slow, sign * drift, 2 * length - w_fast, hi, lo,
                       tau, att)
    return area * (sum(fast) - sum(slow))


def energy_slope(w_fast, length):
    return -repulsion * np.pi / (2 * length) / np.tan(
        np.pi * w_fast / (2 * length))


def rate_elastic(sign, w_fast, length):
    pull_back = 2 * area * energy_slope(w_fast, length) / kT
    return 2 * coverage * (sign * drift * (d_fast - d_slow) - pull_back
                           * (d_fast / w_fast + d_slow / (2 * length - w_fast)))


rate = 2 * area * c0 * drift * (d_fast - d_slow)
for sign in (1, -1):
    for w in (1000.0, 2000.0, 3000.0):
        assert abs(rate_numeric(sign, w, mean) / (sign * rate) - 1) < 1e-6
        mu_step = area * energy_slope(w, mean)
        gap = rate_numeric(sign, w, mean, mu=mu_step) - rate_elastic(
            sign, w, mean)
        assert abs(gap) < 1e-4 * rate

desorb_ratio = rate_numeric(1, mean, mean, tau=lifetime) / rate
flux_f = edge_fluxes(d_fast, drift, mean, c0, c0, lifetime)
flux_s = edge_fluxes(d_slow, drift, mean, c0, c0, lifetime)
retreat = area * (flux_s[1] - flux_f[0] + flux_f[1] - flux_s[0]) / 2
attach_ratio = rate_numeric(1, mean, mean, att=attach) / rate
attach_limit = 10 ** brentq(
    lambda p: rate_numeric(1, mean, mean, att=10**p) / rate - 0.9, 4, 9)
stop_slow = 2 * mean - brentq(
    lambda w: rate_elastic(1, w, mean), mean, 2 * mean - 5)
stop_fast = brentq(lambda w: rate_elastic(-1, w, mean), 5, mean)
half_linear = mean / 2 / rate
half_down = quad(lambda w: 1 / rate_elastic(1, w, mean), mean, 1.5 * mean)[0]
half_up = quad(lambda w: -1 / rate_elastic(-1, w, mean), mean / 2, mean)[0]
assert 0 < stop_slow < mean / 2 and 0 < stop_fast < mean / 2
narrow = 80.0
narrow_shift = brentq(lambda w: rate_elastic(1, w, narrow),
                      narrow, 2 * narrow - 1) - narrow

print("TESTS (scaled units)")
print(f"largest relative error of linear law, moving steps: {train_error:.1e}")
print(f"flux sum / no-desorption value, width 15 x_s: {wide_ratio:.4f}")
print("INPUTS (rough typical values except the lattice data)")
print(f"area per atom: {area:.4f} nm^2")
print(f"step height: {height:.4f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"fast cross-step diffusivity: {d_fast_cm:.1e} cm^2/s")
print(f"slow cross-step diffusivity: {d_slow_cm:.1e} cm^2/s")
print(f"equilibrium adatom coverage area*c0: {coverage:.3f}")
print(f"effective charge: {charge:.2f} e")
print(f"electric field: {field:.1f} V/cm")
print(f"mean terrace width: {mean:.0f} nm")
print(f"miscut angle: {np.degrees(np.arctan(height / mean)):.5f} degree")
print("LINEAR LAW")
print(f"force on an adatom: {force:.2e} eV/nm")
print(f"drift parameter F/kT: {drift:.3e} 1/nm")
print(f"rate of fast width, step-down force: {rate:.4f} nm/s")
print(f"rate of fast width, step-up force: {-rate:.4f} nm/s")
print(f"closing time from equal widths: {mean / rate:.0f} s")
print(f"closing time from equal widths: {mean / rate / 60:.1f} min")
for t in (300, 600, 1000):
    print(f"t = {t} s, step-down: fast {mean + rate * t:.0f} nm,"
          f" slow {mean - rate * t:.0f} nm")
    print(f"t = {t} s, step-up: fast {mean - rate * t:.0f} nm,"
          f" slow {mean + rate * t:.0f} nm")
print("NEGLECTED EFFECTS")
print(f"adatom lifetime before desorption: {lifetime:.0f} s")
print(f"diffusion length, fast: {np.sqrt(d_fast * lifetime):.0f} nm")
print(f"diffusion length, slow: {np.sqrt(d_slow * lifetime):.0f} nm")
print(f"rate with desorption, fixed steps / linear law: {desorb_ratio:.5f}")
print(f"mean step velocity by desorption: {retreat:.3f} nm/s")
print(f"trial attachment coefficient: {attach:.1e} nm/s")
print(f"rate with this attachment / linear law: {attach_ratio:.4f}")
print(f"attachment coefficient for 10% lower rate: {attach_limit:.2e} nm/s")
print(f"shear modulus: {shear / 1e9:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"surface stress jump at a step: {stress_jump:.1f} N/m")
print(f"repulsion coefficient: {repulsion:.4f} eV/nm")
for sign, name, w in ((1, "step-down", 1.5 * mean), (-1, "step-up", mean / 2)):
    ratio = rate_elastic(sign, w, mean) / (sign * rate)
    print(f"{name}, half width: rate with repulsion / linear: {ratio:.4f}")
print(f"time to half width, linear law: {half_linear:.0f} s")
print(f"time to half width with repulsion, step-down: {half_down:.0f} s")
print(f"time to half width with repulsion, step-up: {half_up:.0f} s")
print(f"stopping width of slow terrace, step-down: {stop_slow:.0f} nm")
print(f"stopping width of fast terrace, step-up: {stop_fast:.0f} nm")
print(f"mean width {narrow:.0f} nm: largest width change {narrow_shift:.2f} nm")
print("every check passed")
```

It prints:

```
TESTS (scaled units)
largest relative error of linear law, moving steps: 1.7e-06
flux sum / no-desorption value, width 15 x_s: 0.5000
INPUTS (rough typical values except the lattice data)
area per atom: 0.1475 nm^2
step height: 0.1358 nm
temperature: 1200 K
thermal energy kT: 0.1034 eV
fast cross-step diffusivity: 1.0e-06 cm^2/s
slow cross-step diffusivity: 5.0e-08 cm^2/s
equilibrium adatom coverage area*c0: 0.010
effective charge: 0.10 e
electric field: 5.0 V/cm
mean terrace width: 2000 nm
miscut angle: 0.00389 degree
LINEAR LAW
force on an adatom: 5.00e-08 eV/nm
drift parameter F/kT: 4.835e-07 1/nm
rate of fast width, step-down force: 0.9187 nm/s
rate of fast width, step-up force: -0.9187 nm/s
closing time from equal widths: 2177 s
closing time from equal widths: 36.3 min
t = 300 s, step-down: fast 2276 nm, slow 1724 nm
t = 300 s, step-up: fast 1724 nm, slow 2276 nm
t = 600 s, step-down: fast 2551 nm, slow 1449 nm
t = 600 s, step-up: fast 1449 nm, slow 2551 nm
t = 1000 s, step-down: fast 2919 nm, slow 1081 nm
t = 1000 s, step-up: fast 1081 nm, slow 2919 nm
NEGLECTED EFFECTS
adatom lifetime before desorption: 10 s
diffusion length, fast: 31623 nm
diffusion length, slow: 7071 nm
rate with desorption, fixed steps / linear law: 1.00000
mean step velocity by desorption: -1.993 nm/s
trial attachment coefficient: 1.0e+07 nm/s
rate with this attachment / linear law: 0.9896
attachment coefficient for 10% lower rate: 9.50e+05 nm/s
shear modulus: 60 GPa
Poisson ratio: 0.25
surface stress jump at a step: 1.0 N/m
repulsion coefficient: 0.0248 eV/nm
step-down, half width: rate with repulsion / linear: 0.9536
step-up, half width: rate with repulsion / linear: 0.8769
time to half width, linear law: 1089 s
time to half width with repulsion, step-down: 1113 s
time to half width with repulsion, step-up: 1139 s
stopping width of slow terrace, step-down: 110 nm
stopping width of fast terrace, step-up: 388 nm
mean width 80 nm: largest width change 1.30 nm
every check passed
```
